# Thick-Film Thickness from Reflectance Fringes: Group Index and Window Bias: a program that tests the result

```python
"""Thickness of a film from the Fourier peak of its reflectance.

Result under test: the peak of |sum w*S*exp(-2 pi i sigma x)| lies at
    x_p = 2*N*d + x_phi,   N = Cov_g(n*sigma, sigma)/Var_g(sigma),
with sigma = wavenumber (1/cm), d = thickness (cm), n = film index,
S = reflectance minus baseline = A*cos(Phi), w = window, g = w*A,
and x_phi = regression slope of the interface phase divided by 2 pi.
N is a weighted mean of the group index d(n*sigma)/d(sigma).
Leakage from the image term and the baseline shifts x_p further,
and so does the curvature of the fringe phase when the film is thick.
Example: 4H-SiC epilayer on n+ 4H-SiC, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

pi = np.pi
STEP = 2.0
sigma = np.arange(2000.0, 4000.0 + STEP / 2, STEP)
WIDTH = sigma[-1] - sigma[0]
CENTRE = 0.5 * (sigma[0] + sigma[-1])
EPS_INF, TO, LO, UV = 6.56, 797.0, 970.0, 60000.0
MASS, MOBILITY, DENSITY = 0.40, 40.0, 1.0e19  # m_e, cm2/Vs, cm^-3
CM_TO_NM = 1.0e7
D_TRUE = 10.0e-4  # cm
NFFT = 2**15

to_wavenumber = 1.0 / (2 * pi * const.c * 100)
damping = const.e / (MASS * const.m_e * MOBILITY * 1e-4) * to_wavenumber


def plasma_squared(density):
    omega2 = density * 1e6 * const.e**2 / (const.epsilon_0 * MASS * const.m_e)
    return omega2 * to_wavenumber**2


def lattice_eps(s, eps_inf=EPS_INF, lo=LO, uv=UV):
    electronic = 1 + (eps_inf - 1) / (1 - (s / uv)**2)
    return electronic + eps_inf * (lo**2 - TO**2) / (TO**2 - s**2)


def group_index(s):
    n = np.sqrt(lattice_eps(s))
    slope = 2 * s * ((EPS_INF - 1) / UV**2 / (1 - (s / UV)**2)**2
                     + EPS_INF * (LO**2 - TO**2) / (TO**2 - s**2)**2)
    return n + s * slope / (2 * n)


def doped_index(density):
    drude = plasma_squared(density) / (sigma**2 + 1j * damping * sigma)
    return np.sqrt(lattice_eps(sigma) - drude + 0j)


def reflectance(thicknesses, densities):
    """Full multilayer recursion; layers listed from the top down."""
    indices = [np.ones_like(sigma) + 0j]
    indices += [doped_index(q) for q in densities]
    indices.append(doped_index(DENSITY))
    r = (indices[-2] - indices[-1]) / (indices[-2] + indices[-1])
    for j in range(len(thicknesses), 0, -1):
        upper = (indices[j-1] - indices[j]) / (indices[j-1] + indices[j])
        z = r * np.exp(4j * pi * indices[j] * sigma * thicknesses[j-1])
        r = (upper + z) / (1 + upper * z)
    return np.abs(r)**2


def remove_baseline(data):
    u = (sigma - CENTRE) / (WIDTH / 2)
    return data - np.polyval(np.polyfit(u, data, 3), u)


def find_peak(signal, window):
    data = signal * window
    spectrum = np.abs(np.fft.rfft(data, NFFT))
    x = np.fft.rfftfreq(NFFT, STEP)
    spectrum[x < 4 / WIDTH] = 0
    k = int(np.argmax(spectrum))

    def objective(q):
        return -abs(np.dot(data, np.exp(-2j * pi * sigma * q))) / spectrum[k]
    return minimize_scalar(objective, bounds=(x[k-1], x[k+1]),
                           method="bounded", options={"xatol": 1e-12}).x


def regression_slope(y, weight, x=sigma):
    dx = x - np.sum(weight * x) / np.sum(weight)
    return np.sum(weight * dx * y) / np.sum(weight * dx**2)


n_film = np.sqrt(lattice_eps(sigma))
n_sub = doped_index(DENSITY)
r_top = (1 - n_film) / (1 + n_film)
r_buried = (n_film - n_sub) / (n_film + n_sub)
amplitude = 2 * np.abs(r_top) * (1 - r_top**2) * np.abs(r_buried)
phi = np.angle(r_buried)


def fringe_phase(d):
    return 4 * pi * n_film * sigma * d + phi + pi


def leakage_shift(signal, d, window):
    phase = fringe_phase(d)
    g = window * amplitude
    total = g.sum()
    u = sigma - np.sum(g * sigma) / total
    variance = np.sum(g * u**2) / total
    x0 = regression_slope(phase, g) / (2 * pi)
    mean_phase = np.sum(g * phase) / total
    extra = window * (signal - amplitude * np.cos(phase))
    extra = extra + 0.5 * g * np.exp(-1j * phase)
    z = np.sum(u * extra * np.exp(-1j * (mean_phase + 2 * pi * u * x0)))
    return z.imag / (pi * total * variance)


def linearized_thickness(signal, window, guess):
    data = signal * window
    scale = np.abs(data).sum()

    def objective(t):
        kernel = np.exp(-4j * pi * n_film * sigma * t)
        return -abs(np.dot(data, kernel)) / scale
    t = minimize_scalar(objective, bounds=(guess - 3e-5, guess + 3e-5),
                        method="bounded", options={"xatol": 1e-12}).x
    g = window * amplitude
    return t - regression_slope(phi, g, n_film * sigma) / (4 * pi)


windows = {"rectangular": np.ones_like(sigma),
           "Hann": np.hanning(sigma.size),
           "Blackman": np.blackman(sigma.size)}
hann = windows["Hann"]
g_hann = hann * amplitude

# Group index against a finite difference of n*sigma
h = 0.5
numeric = ((CENTRE + h) * np.sqrt(lattice_eps(CENTRE + h))
           - (CENTRE - h) * np.sqrt(lattice_eps(CENTRE - h))) / (2 * h)
assert abs(numeric - group_index(CENTRE)) < 1e-6

# Two-beam fringe model against the full reflectance
R = reflectance([D_TRUE], [0.0])
second_order = np.max(np.abs(R - r_top**2
                             - amplitude * np.cos(fringe_phase(D_TRUE))))
assert second_order < 0.05 * amplitude.max()

# N as a positive, normalized average of the group index
N = regression_slope(n_film * sigma, g_hann)
u = sigma - np.sum(g_hann * sigma) / g_hann.sum()
tail = np.cumsum((g_hann * u)[::-1])[::-1][1:]
kernel = tail / np.sum(g_hann * u**2)
middle = 0.5 * (sigma[1:] + sigma[:-1])
assert kernel.min() > -1e-12 and abs(kernel.sum() * STEP - 1) < 1e-9
assert abs(np.sum(kernel * group_index(middle)) * STEP - N) < 1e-6
quadratic = 1.0 + 2.6 * sigma - 3e-5 * sigma**2
assert abs(regression_slope(quadratic, hann) - 2.6 + 6e-5 * CENTRE) < 1e-9

# Chain of corrections for the worked example
S = remove_baseline(R)
x_peak = find_peak(S, hann)
x_phi = regression_slope(phi, g_hann) / (2 * pi)
N_window = regression_slope(n_film * sigma, hann)
N_power = regression_slope(n_film * sigma, hann / sigma**2)
n_centre = np.sqrt(lattice_eps(CENTRE))
readings = {"phase index at band centre": x_peak / (2 * n_centre),
            "group index at band centre": x_peak / (2 * group_index(CENTRE)),
            "N weighted by window only": x_peak / (2 * N_window),
            "N weighted by window*A": x_peak / (2 * N),
            "same, interface phase removed": (x_peak - x_phi) / (2 * N)}
errors = [abs(v - D_TRUE) * CM_TO_NM for v in readings.values()]
assert all(a > b for a, b in zip(errors, errors[1:]))
assert errors[0] > 300 and errors[-1] < 2
d_power = (x_peak - x_phi) / (2 * N_power)
assert abs(d_power - D_TRUE) * CM_TO_NM < 5
x_phi_simple = regression_slope(-np.arctan(damping / sigma), g_hann) / (2*pi)
assert abs(x_phi_simple / x_phi - 1) < 0.2
d_linear = linearized_thickness(S, hann, x_peak / (2 * N))
assert abs(d_linear - D_TRUE) * CM_TO_NM < 2

# Pure-tone leakage laws for an integer number of fringes
fringes = 10
x_tone = fringes / WIDTH
tone = {}
for name in ("rectangular", "Hann"):
    tone[name] = max(abs(find_peak(np.cos(2*pi*sigma*x_tone + a),
                                   windows[name]) / x_tone - 1)
                     for a in np.arange(24) * pi / 12)
v_hann = 1 / 12 - 1 / (2 * pi**2)
law = {"rectangular": 3 / (2 * pi**2 * fringes**2),
       "Hann": 1 / (8*pi**2 * v_hann * fringes**2 * (4*fringes**2 - 1))}
for name in law:
    assert abs(tone[name] / law[name] - 1) < 0.1, (name, tone, law)

# Window bias over a thickness scan that turns the fringe phase
scan = {}
for name, w in windows.items():
    g = w * amplitude
    N_w = regression_slope(n_film * sigma, g)
    seen, predicted = [], []
    for d in np.linspace(9.75e-4, 10.25e-4, 41):
        s = remove_baseline(reflectance([d], [0.0]))
        x0 = regression_slope(fringe_phase(d), g) / (2 * pi)
        seen.append((find_peak(s, w) - x0) / (2 * N_w) * CM_TO_NM)
        predicted.append(leakage_shift(s, d, w) / (2 * N_w) * CM_TO_NM)
    seen, predicted = np.array(seen), np.array(predicted)
    scan[name] = (N_w, np.abs(seen).max(), np.abs(predicted).max(),
                  np.abs(seen - predicted).max())
assert scan["rectangular"][3] < 0.35 * scan["rectangular"][2]
assert scan["rectangular"][1] > 5 * scan["Hann"][1]
assert scan["Hann"][1] < 2 and scan["Blackman"][1] < 2

# Random error from white noise
noise = 2e-4
rng = np.random.default_rng(7)
trials = [find_peak(remove_baseline(R + noise * rng.standard_normal(R.size)),
                    hann) for _ in range(600)]
noise_seen = np.std(trials) / (2 * N) * CM_TO_NM
noise_formula = (noise * np.sqrt(np.sum(hann**2 * u**2) / 2)
                 / (pi * np.sum(g_hann * u**2)) / (2 * N) * CM_TO_NM)
assert abs(noise_seen / noise_formula - 1) < 0.15

# Phase curvature in a much thicker layer
d_thick = 100e-4
S_thick = remove_baseline(reflectance([d_thick], [0.0]))
x_thick = find_peak(S_thick, hann)
height = (abs(np.dot(S_thick * hann, np.exp(-2j * pi * sigma * x_thick)))
          / (g_hann.sum() / 2))


def residual_variance(d):
    phase = fringe_phase(d)
    psi = phase - regression_slope(phase, g_hann) * sigma
    mean = np.sum(g_hann * psi) / g_hann.sum()
    return np.sum(g_hann * (psi - mean)**2) / g_hann.sum()


height_formula = np.exp(-residual_variance(d_thick) / 2)
assert abs(height - height_formula) < 0.03
thick_error = ((x_thick - x_phi) / (2 * N) - d_thick) * CM_TO_NM
thick_linear = (linearized_thickness(S_thick, hann, x_thick / (2 * N))
                - d_thick) * CM_TO_NM
assert abs(thick_error) < 100 and abs(thick_linear) < 3


# Effects left out of the model: change of the reported thickness
def reading_change(true_optical_path):
    N_true = regression_slope(true_optical_path, g_hann)
    return D_TRUE * (N_true / N - 1) * CM_TO_NM


eps_change = reading_change(sigma * np.sqrt(lattice_eps(sigma, 1.01*EPS_INF)))
lo_change = reading_change(sigma * np.sqrt(lattice_eps(sigma, lo=LO + 2)))
N_no_uv = regression_slope(sigma*np.sqrt(lattice_eps(sigma, uv=1e12)), g_hann)
uv_change = D_TRUE * (N / N_no_uv - 1) * CM_TO_NM
carrier_change = reading_change(sigma * doped_index(1e16).real)
cone = 10.0
mean_sin2 = np.sin(np.radians(cone))**2 / 2
cone_change = reading_change(sigma * np.sqrt(n_film**2 - mean_sin2))
ramp, slices = 0.1e-4, 20
R_ramp = reflectance([D_TRUE - ramp] + [ramp / slices] * slices,
                     [0.0] + list(DENSITY * (np.arange(slices)+0.5) / slices))
ramp_change = ((find_peak(remove_baseline(R_ramp), hann) - x_peak)
               / (2 * N) * CM_TO_NM)
assert abs(ramp_change + ramp / 2 * CM_TO_NM) < 5
wafer = 350e-4
back_face = np.exp(-8 * pi * sigma[-1] * n_sub[-1].imag * wafer)

print(f"band {sigma[0]:.0f} to {sigma[-1]:.0f} cm^-1, step {STEP:.0f} cm^-1,"
      f" {sigma.size} points")
print(f"eps_inf {EPS_INF}, TO {TO:.0f}, LO {LO:.0f}, UV {UV:.0f} cm^-1")
print(f"substrate: {DENSITY:.1e} cm^-3, mass {MASS:.2f} m_e,"
      f" mobility {MOBILITY:.0f} cm2/Vs")
print(f"plasma wavenumber (unscreened) {plasma_squared(DENSITY)**0.5:.0f},"
      f" damping {damping:.0f} cm^-1")
print(f"true thickness {D_TRUE*1e4:.3f} um")
print(f"at {CENTRE:.0f} cm^-1: n {n_centre:.4f}, n_g {group_index(CENTRE):.4f}")
print(f"fringe amplitude A at band ends {amplitude[0]:.5f},"
      f" {amplitude[-1]:.5f}")
print(f"largest second-order part of R {second_order:.2e}")
print(f"Hann peak x_p {x_peak*1e4:.4f} um; fringes in band {x_peak*WIDTH:.2f}")
print(f"unpadded FFT bin as thickness {1/WIDTH/(2*N)*1e4:.3f} um")
print(f"N: window only {N_window:.5f}, window*A {N:.5f},"
      f" window/sigma^2 {N_power:.5f}")
print(f"x_phi {x_phi*CM_TO_NM:.1f} nm; from arctan {x_phi_simple*CM_TO_NM:.1f} nm")
for name, value in readings.items():
    print(f"d, {name}: {value*1e4:.4f} um,"
          f" error {(value-D_TRUE)*CM_TO_NM:+.2f} nm")
print(f"d, sigma^-2 weight, phase removed: {d_power*1e4:.4f} um")
print(f"d, transform against n*sigma, phase removed: {d_linear*1e4:.4f} um")
for name in law:
    print(f"pure tone, {fringes} fringes, {name}: largest relative shift"
          f" {tone[name]:.3e}, law {law[name]:.3e}")
print("thickness scan 9.75 to 10.25 um, largest leakage bias:")
for name, (N_w, seen, predicted, rest) in scan.items():
    print(f"  {name}: N {N_w:.5f}, bias {seen:.2f} nm,"
          f" formula {predicted:.2f} nm, largest mismatch {rest:.2f} nm")
print(f"noise {noise:.1e} in R: scatter of d {noise_seen:.2f} nm,"
      f" formula {noise_formula:.2f} nm")
print(f"rms residual phase: 10 um {residual_variance(D_TRUE)**0.5:.3f} rad,"
      f" 100 um {residual_variance(d_thick)**0.5:.3f} rad")
print(f"100 um relative peak height {height:.4f}, formula {height_formula:.4f}")
print(f"100 um error: regression {thick_error:+.2f} nm,"
      f" n*sigma transform {thick_linear:+.2f} nm")
print("change of the 10 um reading from effects left out:")
print(f"  true eps_inf 1% higher: {eps_change:+.1f} nm")
print(f"  true LO 2 cm^-1 higher: {lo_change:+.2f} nm")
print(f"  electronic dispersion ignored in N: {uv_change:+.1f} nm")
print(f"  layer carriers 1e16 cm^-3: {carrier_change:+.2f} nm")
print(f"  beam cone of half-angle {cone:.0f} deg: {cone_change:+.1f} nm")
print(f"  doping ramp of {ramp*CM_TO_NM:.0f} nm into layer: {ramp_change:+.1f} nm")
print(f"round-trip intensity through {wafer*1e4:.0f} um wafer"
      f" at {sigma[-1]:.0f} cm^-1: {back_face:.1e}")
print("PASS")
```

It prints:

```
band 2000 to 4000 cm^-1, step 2 cm^-1, 1001 points
eps_inf 6.56, TO 797, LO 970, UV 60000 cm^-1
substrate: 1.0e+19 cm^-3, mass 0.40 m_e, mobility 40 cm2/Vs
plasma wavenumber (unscreened) 1497, damping 584 cm^-1
true thickness 10.000 um
at 3000 cm^-1: n 2.5168, n_g 2.6248
fringe amplitude A at band ends 0.01628, 0.00383
largest second-order part of R 5.33e-04
Hann peak x_p 52.7464 um; fringes in band 10.55
unpadded FFT bin as thickness 0.950 um
N: window only 2.62837, window*A 2.63155, window/sigma^2 2.63142
x_phi 115.1 nm; from arctan 107.3 nm
d, phase index at band centre: 10.4789 um, error +478.92 nm
d, group index at band centre: 10.0476 um, error +47.61 nm
d, N weighted by window only: 10.0341 um, error +34.06 nm
d, N weighted by window*A: 10.0219 um, error +21.92 nm
d, same, interface phase removed: 10.0001 um, error +0.05 nm
d, sigma^-2 weight, phase removed: 10.0005 um
d, transform against n*sigma, phase removed: 10.0000 um
pure tone, 10 fringes, rectangular: largest relative shift 1.519e-03, law 1.520e-03
pure tone, 10 fringes, Hann: largest relative shift 9.720e-06, law 9.715e-06
thickness scan 9.75 to 10.25 um, largest leakage bias:
  rectangular: N 2.63717, bias 15.74 nm, formula 15.09 nm, largest mismatch 0.84 nm
  Hann: N 2.63155, bias 0.18 nm, formula 0.18 nm, largest mismatch 0.04 nm
  Blackman: N 2.63063, bias 0.11 nm, formula 0.10 nm, largest mismatch 0.04 nm
noise 2.0e-04 in R: scatter of d 1.04 nm, formula 1.04 nm
rms residual phase: 10 um 0.054 rad, 100 um 0.503 rad
100 um relative peak height 0.8914, formula 0.8812
100 um error: regression -36.84 nm, n*sigma transform -0.00 nm
change of the 10 um reading from effects left out:
  true eps_inf 1% higher: +49.9 nm
  true LO 2 cm^-1 higher: +3.11 nm
  electronic dispersion ignored in N: +30.3 nm
  layer carriers 1e16 cm^-3: +0.19 nm
  beam cone of half-angle 10 deg: -10.9 nm
  doping ramp of 100 nm into layer: -49.6 nm
round-trip intensity through 350 um wafer at 4000 cm^-1: 8.2e-07
PASS
```
